# Choosing the Number of Laplace Points for Opposite-Spin Second-Order Energies: a numerical check

```python
"""
Result under test: the opposite-spin second-order energy
    E = - sum_{ia alpha, jb beta} (ia|jb)^2 / (gap_ia + gap_jb)
equals, within (maximal relative quadrature error) * |E|,
    - sum_k w_k sum_PQ Xa_PQ(t_k) Xb_PQ(t_k),
    X_PQ(t) = sum_ia B_P,ia B_Q,ia exp(-gap_ia t),
at fourth-order cost per quadrature point. Here i,j are occupied and a,b virtual orbitals,
gap_ia = e_a - e_i, B are density-fitted pair coefficients, (ia|jb) is the
fitted integral sum_P B_P,ia B_P,jb, P,Q label fitting functions, and t_k, w_k are quadrature points and weights for 1/x.
R is the largest denominator divided by the smallest.
Hartree atomic units throughout.
"""
import numpy as np
from scipy.interpolate import interp1d
from scipy.linalg import solve_triangular
from scipy.optimize import brentq, least_squares
from scipy.special import gamma
from pyscf import ao2mo, df, dft, gto

TARGET = 1e-6  # allowed quadrature error, hartree


# ---------- energy routines, also run on operation-counting numbers ----------
def fitted_pairs(int3c, c_occ, c_vir, inverse_root):
    """int3c[P, mu, nu] -> B[P, ia]."""
    pairs = (c_occ.T @ int3c) @ c_vir
    return inverse_root @ pairs.reshape(pairs.shape[0], -1)


def energy_from_integrals(integrals, gaps_a, gaps_b):
    return -(integrals * integrals / (gaps_a[:, None] + gaps_b)).sum()


def direct_energy(pairs_a, pairs_b, gaps_a, gaps_b):
    return energy_from_integrals(pairs_a.T @ pairs_b, gaps_a, gaps_b)


def laplace_energy(pairs_a, pairs_b, gaps_a, gaps_b, t, w):
    energy = 0.0
    for t_k, w_k in zip(t, w):
        x_a = (pairs_a * np.exp(-gaps_a * t_k)) @ pairs_a.T
        x_b = (pairs_b * np.exp(-gaps_b * t_k)) @ pairs_b.T
        energy = energy + (x_a * x_b).sum() * (-w_k)
    return energy


# ---------- optimal quadrature for 1/x on [1, R] ----------
def log_chebyshev_grid(ratio, size):
    theta = np.linspace(0.0, np.pi, size)
    return np.exp(0.5 * np.log(ratio) * (1.0 - np.cos(theta)))


def unpack(params):
    values = np.exp(np.clip(params, -30.0, 30.0))
    half = len(params) // 2
    return values[:half], values[half:]


def relative_error(params, x):
    t, w = unpack(params)
    return x * (np.exp(-np.outer(x, t)) @ w) - 1.0


def error_jacobian(params, x):
    t, w = unpack(params)
    by_log_w = x[:, None] * w * np.exp(-np.outer(x, t))
    return np.hstack([-by_log_w * np.outer(x, t), by_log_w])


def alternation_peaks(error):
    """Index of the largest |error| in each interval of constant sign."""
    breaks = np.flatnonzero(np.diff(np.sign(error))) + 1
    parts = np.split(np.arange(error.size), breaks)
    return np.array([p[np.argmax(np.abs(error[p]))] for p in parts])


def optimize_rule(start, ratio):
    """Least-squares start, then Newton steps to equal alternating errors.
    Returns parameters, largest error, and proved lower error bound."""
    n = len(start) // 2
    nodes = log_chebyshev_grid(ratio, 8 * n + 40)
    params = least_squares(relative_error, start, jac=error_jacobian,
                           args=(nodes,), method="lm", xtol=1e-15,
                           ftol=1e-15, gtol=1e-15, max_nfev=1000).x
    grid = log_chebyshev_grid(ratio, 3001)
    signs = (-1.0) ** np.arange(2 * n + 1)
    best, best_height, lower = params, np.inf, 0.0
    for _ in range(15):
        error = relative_error(params, grid)
        peaks = alternation_peaks(error)
        if len(peaks) != 2 * n + 1:
            break
        heights = np.abs(error[peaks])
        lower = max(lower, heights.min())
        if heights.max() < best_height:
            best, best_height = params.copy(), heights.max()
        if heights.max() < 1.0005 * heights.min():
            break
        x = grid[peaks]
        for _ in range(12):
            matrix = np.column_stack([error_jacobian(params, x), -signs])
            step = np.linalg.solve(matrix, -relative_error(params, x))[:-1]
            params = params + step * min(1.0, 0.5 / np.abs(step).max())
            if np.abs(step).max() < 1e-7:
                break
    assert lower > 0.0, "no full alternation found"
    fine = np.geomspace(1.0, ratio, 20001)
    upper = max(best_height, np.abs(relative_error(best, fine)).max())
    return best, upper, lower


def optimal_rules(ratio, smallest_error):
    """Rules with 3, 4, ... points until smallest_error is reached."""
    rules, n = {}, 3
    ladder = np.linspace(np.log(0.1 / ratio), np.log(6.0), n + 2)
    start = np.concatenate([ladder[1:-1],
                            ladder[1:-1] + np.log(ladder[1] - ladder[0])])
    while n <= 15:
        rules[n] = optimize_rule(start, ratio)
        if rules[n][1] <= smallest_error:
            return rules
        log_t, log_w = rules[n][0].reshape(2, n)
        order = np.argsort(log_t)
        curve = interp1d((np.arange(n) + 0.5) / n,
                         np.array([log_t[order], log_w[order]]),
                         fill_value="extrapolate")
        n += 1
        start = curve((np.arange(n) + 0.5) / n).ravel()
    raise AssertionError("quadrature target not reached")


# ---------- explicit trapezoidal rule in s = ln t ----------
def aliasing_error(h):
    return 2.0 * abs(gamma(1.0 + 2j * np.pi / h))


def trapezoid_rule(ratio, eta):
    h = brentq(lambda s: np.log(aliasing_error(s) / (0.49 * eta)), 0.1, 3.0)
    s_min = np.log(eta / (4.0 * ratio))
    s_max = np.log(np.log(4.0 / eta))
    t = np.exp(s_min + h * np.arange(int(np.ceil((s_max - s_min) / h)) + 1))
    return t, h * t


test_h = 1.0
x_period = np.exp(np.linspace(0.0, test_h, 2001))
t_long = np.exp(np.arange(-40.0, 6.0, test_h))
measured = np.abs(relative_error(
    np.log(np.concatenate([t_long[12:], test_h * t_long[12:]])), x_period)
).max()
# points below exp(-28) are dropped: relative effect about 1e-12
assert abs(measured / aliasing_error(test_h) - 1.0) < 1e-3
print(f"trapezoid h=1: max relative error {measured:.4e}")
print(f"  Gamma-function formula {aliasing_error(test_h):.4e}")


# ---------- measured operation counts ----------
class CountedNumber:
    """Stands for a number; records each multiplication or division."""
    operations = 0

    def __mul__(self, other):
        CountedNumber.operations += 1
        return self

    __rmul__ = __truediv__ = __mul__

    def __add__(self, other):
        return self

    __radd__ = __add__

    def __neg__(self):
        return self


def count(function, *args):
    CountedNumber.operations = 0
    function(*args)
    return CountedNumber.operations


def counts_for_size(size):
    n_ao, n_occ, n_vir, n_aux = 4 * size, size, 3 * size, 8 * size
    token = CountedNumber()

    def block(*shape):
        return np.full(shape, token, dtype=object)

    ov = n_occ * n_vir
    pairs, gaps = block(n_aux, ov), np.ones(ov)
    fit = count(fitted_pairs, block(n_aux, n_ao, n_ao), block(n_ao, n_occ),
                block(n_ao, n_vir), block(n_aux, n_aux))
    laplace = count(laplace_energy, pairs, pairs, gaps, gaps, [1.0], [1.0])
    direct = count(direct_energy, pairs, pairs, gaps, gaps)
    # leading terms used below for the crossover estimate
    assert abs(laplace / (2 * n_aux**2 * ov) - 1.0) < 2.0 / n_aux
    assert abs(direct / (n_aux * ov**2) - 1.0) < 3.0 / n_aux
    return np.array([fit, laplace, direct], dtype=float)


exponents = np.log2(counts_for_size(6) / counts_for_size(3))
assert np.all(np.abs(exponents - np.array([4.0, 4.0, 5.0])) < 0.1)
print("measured cost exponents on doubling the size:")
print(f"  fitting {exponents[0]:.3f}, Laplace {exponents[1]:.3f}, "
      f"direct {exponents[2]:.3f}")

# ---------- triplet O2 with B2PLYP orbitals ----------
bond = 2.28
mol = gto.M(atom=[["O", (0, 0, 0)], ["O", (0, 0, bond)]], unit="Bohr",
            spin=2, basis="cc-pvtz", verbose=0)
mf = dft.UKS(mol)
mf.xc = "0.53*HF + 0.47*B88, 0.73*LYP"
mf.chkfile = None
mf.conv_tol = 1e-10
mf.kernel()
assert mf.converged
spin_square = mf.spin_square()[0]
assert abs(spin_square - 2.0) < 0.1

aux = df.addons.make_auxmol(mol, "cc-pvtz-ri")
metric_root = np.linalg.cholesky(aux.intor("int2c2e"))
inverse_root = solve_triangular(metric_root, np.eye(aux.nao_nr()), lower=True)
int3c = np.ascontiguousarray(
    df.incore.aux_e2(mol, aux, "int3c2e", aosym="s1").transpose(2, 0, 1))
eri = mol.intor("int2e", aosym="s8")
print(f"O2 bond length {bond:.2f} bohr, <S^2> = {spin_square:.4f}")
print(f"orbital functions {mol.nao_nr()}, fitting functions {aux.nao_nr()}")
print(f"SCF part of B2PLYP energy {mf.e_tot:.6f} hartree")

for label, n_core in (("FROZEN CORE", 2), ("ALL ELECTRONS", 0)):
    orbitals, gaps, pairs = [], [], []
    for spin in (0, 1):
        n_occ = mol.nelec[spin]
        coeff, energies = mf.mo_coeff[spin], mf.mo_energy[spin]
        occ, vir = coeff[:, n_core:n_occ], coeff[:, n_occ:]
        orbitals += [occ, vir]
        gaps.append((energies[n_occ:] - energies[n_core:n_occ, None]).ravel())
        pairs.append(fitted_pairs(int3c, occ, vir, inverse_root))
        assert gaps[spin].min() > 0.0
        same = ao2mo.general(eri, (occ, vir, occ, vir), compact=False)
        # Coulomb-metric fitting cannot overestimate a self-repulsion
        assert (np.diag(same) - (pairs[spin]**2).sum(axis=0)).min() > -1e-8

    exact_integrals = ao2mo.general(eri, orbitals, compact=False)
    e_exact = energy_from_integrals(exact_integrals, *gaps)
    e_fit = direct_energy(*pairs, *gaps)
    assert abs(e_fit / e_exact - 1.0) < 1e-3  # size of a fitting-basis error

    x_min = gaps[0].min() + gaps[1].min()
    x_max = gaps[0].max() + gaps[1].max()
    ratio = x_max / x_min
    eta = TARGET / abs(e_fit)
    rules = optimal_rules(ratio, eta / 100)

    needed, trapezoid = [], []
    for copies in (1, 10, 100):
        goal = eta / copies
        n = min(k for k in rules if rules[k][1] <= goal)
        assert n > 3 and rules[n - 1][2] > goal  # fewer points cannot reach this relative error
        needed.append(n)
        t, w = trapezoid_rule(ratio, goal)
        x = np.geomspace(1.0, ratio, 4001)
        error = relative_error(np.log(np.concatenate([t, w])), x)
        assert np.abs(error).max() <= goal
        assert len(t) >= n
        trapezoid.append(len(t))

    print(label)
    print(f" E, four-centre integrals {e_exact:.7f} hartree")
    print(f" E, fitted integrals      {e_fit:.7f} hartree")
    print(f" fitting error {1e6 * (e_fit - e_exact):.2f} microhartree")
    print(f" 0.27 E (B2PLYP weight) {0.27 * e_fit:.7f} hartree")
    print(f" denominators {x_min:.4f} to {x_max:.4f} hartree, R={ratio:.2f}")
    print(f" allowed relative error {eta:.3e}")
    print(" n, relative error, bound and actual error (microhartree)")
    actual = {}
    for n, (params, upper, lower) in rules.items():
        t, w = unpack(params)
        e_laplace = laplace_energy(*pairs, *gaps, t / x_min, w / x_min)
        actual[n] = e_laplace - e_fit
        assert abs(actual[n]) <= upper * abs(e_fit) + 1e-11  # rounding
        if n <= needed[0]:
            print(f" {n:2d} {upper:.3e} {1e6 * upper * abs(e_fit):10.4f}"
                  f" {1e6 * actual[n]:10.4f}")
    assert abs(actual[needed[0]]) <= TARGET
    observed = 1 + max([k for k in actual if abs(actual[k]) > TARGET])
    print(f" observed error stays below 1 microhartree from n={observed}")
    print(" points for 1, 10, 100 molecules (total 1 microhartree):")
    print("  optimal", *needed, " trapezoid", *trapezoid)

    n_aux, ov_a, ov_b = aux.nao_nr(), gaps[0].size, gaps[1].size
    crossover = needed[0] * n_aux * (ov_a + ov_b) / (ov_a * ov_b)
    print(f" pairs alpha {ov_a}, beta {ov_b}; equal cost at one-molecule n near "
          f"{crossover:.1f} molecules")
    if n_core:
        t, w = unpack(rules[needed[0]][0])
        print(" t_k and w_k (1/hartree), rounded; too coarse for the bound above:")
        for k in np.argsort(t):
            print(f"  {t[k] / x_min:.6f} {w[k] / x_min:.6f}")

print("PASS")
```

Running it gives:

```
trapezoid h=1: max relative error 6.4998e-04
  Gamma-function formula 6.4997e-04
measured cost exponents on doubling the size:
  fitting 4.000, Laplace 3.952, direct 4.943
O2 bond length 2.28 bohr, <S^2> = 2.0188
orbital functions 60, fitting functions 162
SCF part of B2PLYP energy -150.146508 hartree
FROZEN CORE
 E, four-centre integrals -0.3745888 hartree
 E, fitted integrals      -0.3745413 hartree
 fitting error 47.56 microhartree
 0.27 E (B2PLYP weight) -0.1011261 hartree
 denominators 1.1642 to 27.7531 hartree, R=23.84
 allowed relative error 2.670e-06
 n, relative error, bound and actual error (microhartree)
  3 1.025e-02  3840.6523   333.2278
  4 1.339e-03   501.5497   -20.1030
  5 1.703e-04    63.8005    -1.3316
  6 2.129e-05     7.9735    -0.5120
  7 2.627e-06     0.9841     0.1649
 observed error stays below 1 microhartree from n=6
 points for 1, 10, 100 molecules (total 1 microhartree):
  optimal 7 9 10  trapezoid 35 44 55
 pairs alpha 357, beta 265; equal cost at one-molecule n near 7.5 molecules
 t_k and w_k (1/hartree), rounded; too coarse for the bound above:
  0.019660 0.050958
  0.108269 0.129691
  0.290385 0.243242
  0.621482 0.438415
  1.224144 0.807158
  2.354503 1.541287
  4.613257 3.267064
ALL ELECTRONS
 E, four-centre integrals -0.3950002 hartree
 E, fitted integrals      -0.3949510 hartree
 fitting error 49.22 microhartree
 0.27 E (B2PLYP weight) -0.1066368 hartree
 denominators 1.1642 to 64.6474 hartree, R=55.53
 allowed relative error 2.532e-06
 n, relative error, bound and actual error (microhartree)
  3 2.803e-02 11068.8028 -1763.7720
  4 5.129e-03  2025.8610   253.2744
  5 9.155e-04   361.5973   -27.6144
  6 1.606e-04    63.4208    -1.4249
  7 2.781e-05    10.9851    -0.4418
  8 4.773e-06     1.8850     0.2406
  9 8.131e-07     0.3211     0.0062
 observed error stays below 1 microhartree from n=7
 points for 1, 10, 100 molecules (total 1 microhartree):
  optimal 9 10 11  trapezoid 36 46 57
 pairs alpha 459, beta 371; equal cost at one-molecule n near 7.1 molecules
PASS
```
